# Is field-effect mobility a lower bound on drift mobility?: a program that tests the result

```python
"""Field-effect mobility can exceed drift mobility in a trap-free channel.

Result under test:  mu_FE / mu = lam * (1 + S),  S = d ln(mu) / d ln(n),
  lam = Cq / (Cq + Cox + Cdep + Cit).
mu    drift mobility, sheet conductance / (e n)
mu_FE field-effect mobility, (1/Cox) d(sheet conductance)/d(gate voltage)
n     mobile electron density; Cq, Cox, Cdep, Cit: capacitances per area of
      the electron layer, oxide, depletion layer and interface traps.
The subband is assumed to move rigidly with the band edge at the interface,
so the voltage across the depth of the electron layer is neglected.
Fixed charged centres scatter electrons through a screened potential.
Internal units: eV, nm, s, elementary charge; mobilities in cm2/Vs.
Material parameters are rough values typical of a 4H-SiC/SiO2 channel.
"""
import numpy as np
from scipy import constants as sc
from scipy import special
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
H0 = sc.hbar**2 / sc.m_e / sc.e * 1e18            # hbar^2/m_e, eV nm^2
HB = sc.hbar / sc.e                               # hbar, eV s
KB = sc.k / sc.e                                  # eV/K
CM = 1e-14                                        # cm^-2 to nm^-2

T0, MASS, MASS_Z, VALLEYS = 300.0, 0.42, 0.33, 3
MX, MY = 0.58, 0.31
K_SEMI, K_OX = 9.7, 3.9
K_AV = (K_SEMI + K_OX) / 2
N0, CENTRES = 1e12 * CM, 2e12 * CM
T_OX, DOPING, BENDING = 50.0, 1e17 * 1e-21, 3.0
C_OX = K_OX / (4 * np.pi * E2 * T_OX)


def depletion_density(bending):
    return np.sqrt(2 * K_SEMI * DOPING * bending / (4 * np.pi * E2))


N_DEP = depletion_density(BENDING)
C_DEP = K_SEMI * DOPING / (4 * np.pi * E2 * N_DEP)


def layer_b(n):
    """Variational decay constant of the density b^3 z^2 exp(-b z)/2."""
    return (12 * MASS_Z / H0 * 4 * np.pi * E2 / K_SEMI
            * (N_DEP + 11 * n / 32)) ** (1 / 3)


SETBACK = 3 / layer_b(N0)


def statistics(n, T=T0, m=MASS):
    """Return x = n/(D kT), reduced chemical potential, dn/d(chem. pot.)."""
    dos = 2 * VALLEYS * m / (2 * np.pi * H0)
    x = n / (dos * KB * T)
    return x, np.log(np.expm1(x)), -dos * np.expm1(-x)


def energy_weights(eta, count=80, top=7.0):
    """Reduced energies and normalized weights E(-df/dE)."""
    u, w = np.polynomial.legendre.leggauss(count)
    u, w = top * (u + 1) / 2, top * w / 2
    eps = u**2
    f = special.expit(eta - eps)
    weight = eps * f * special.expit(eps - eta) * 2 * u * w
    return eps, weight / weight.sum()


def screening(n, T=T0, kappa=K_AV, m=MASS):
    return 2 * np.pi * E2 / kappa * statistics(n, T, m)[2]


def centre_potential(qs, d=SETBACK, kappa=K_AV):
    return lambda q: 2 * np.pi * E2 / kappa * np.exp(-q * d) / (q + qs)


ANG, ANG_W = np.polynomial.legendre.leggauss(64)
ANG, ANG_W = np.pi * (ANG + 1) / 4, np.pi * ANG_W / 4


def relaxation_rate(k, potential, m=MASS):
    q = 2 * k[:, None] * np.sin(ANG)
    integral = 8 * (np.sin(ANG)**2 * potential(q)**2) @ ANG_W
    return CENTRES * m / (2 * np.pi * H0 * HB) * integral


def born_mobility(n, potential, T=T0, m=MASS):
    eps, w = energy_weights(statistics(n, T, m)[1])
    k = np.sqrt(2 * m * eps * KB * T / H0)
    tau = w @ (1 / relaxation_rate(k, potential, m))
    return tau * H0 / (m * HB**2) * CM


def drift(n, T=T0):
    return born_mobility(n, centre_potential(screening(n, T)), T)


def slopes(n, T=T0, d=SETBACK, kappa=K_AV):
    """Derived screening and statistical parts of d ln(mu)/d ln(n)."""
    x, eta, _ = statistics(n, T)
    qs = screening(n, T, kappa)
    pot = centre_potential(qs, d, kappa)
    eps, w = energy_weights(eta)
    k = np.sqrt(2 * MASS * eps * KB * T / H0)
    tau = 1 / relaxation_rate(k, pot)
    change = relaxation_rate(k, lambda q: pot(q) * np.sqrt(2 * qs / (q + qs)))
    part_screen = (w @ (tau**2 * change)) / (w @ tau) * x / np.expm1(x)
    th = np.tanh((eps - eta) / 2)
    part_stat = ((w @ (tau * th)) / (w @ tau) - w @ th) * x / -np.expm1(-x)
    return part_screen, part_stat


def numerical_slope(function, n):
    step = 1.01
    return np.log(function(n * step) / function(n / step)) / (2 * np.log(step))


def field_effect(n, mobility, T=T0, traps=0.0):
    """Solve the nonlinear gate charge balance, then differentiate G(V)."""
    dos = 2 * VALLEYS * MASS / (2 * np.pi * H0)
    start = KB * T * statistics(n, T)[1]

    def density(level):
        return dos * KB * T * np.log1p(np.exp(level / (KB * T)))

    def gate(level):
        shift = level - start
        charge = (density(level) + depletion_density(BENDING + shift)
                  + traps * shift)
        return level + charge / C_OX

    conductance = []
    for dv in (-0.01, 0.01):
        target = gate(start) + dv
        level = brentq(lambda s: gate(s) - target, start - 0.1, start + 0.1,
                       xtol=1e-14)
        carriers = density(level)
        conductance.append(carriers * mobility(carriers))
    return (conductance[1] - conductance[0]) / (0.02 * C_OX)


def gate_share(n, T=T0, traps=0.0):
    cq = statistics(n, T)[2]
    return cq / (cq + C_OX + C_DEP + traps)


# Main comparison: device derivative against the derived formula.
for dens in (0.5 * N0, N0, 4 * N0):
    direct = field_effect(dens, drift) / drift(dens)
    formula = gate_share(dens) * (1 + sum(slopes(dens)))
    assert abs(direct / formula - 1) < 2e-3
    assert abs(numerical_slope(drift, dens) - sum(slopes(dens))) < 2e-3
    assert 0 < slopes(dens)[0] < 2

# Mobility rises over the whole range, including degenerate densities.
sweep = [drift(n) for n in np.geomspace(1e10, 2e13, 25) * CM]
assert np.all(np.diff(sweep) > 0)

# Causal test: hold the screening fixed while the density changes.
mu = drift(N0)
mu_fe = field_effect(N0, drift)
frozen_pot = centre_potential(screening(N0))
ratio_frozen = field_effect(N0, lambda n: born_mobility(n, frozen_pot)) / mu
assert mu_fe / mu > 1.3 and abs(ratio_frozen - 1) < 0.1

# Closed limits for centres in the electron plane.
kt, thin = KB * T0, 1e8 * CM
bare = born_mobility(thin, centre_potential(0.0, 0.0))
bare_formula = (2 * HB * kt / (np.pi**2 * (E2 / K_AV)**2 * CENTRES)
                * H0 / (MASS * HB**2) * CM)
assert abs(bare / bare_formula - 1) < 2e-3
thin, tiny = 1e10 * CM, 1e-5
strong = born_mobility(thin, centre_potential(
    screening(thin, kappa=tiny), 0.0, tiny))
strong_formula = H0**2 * thin**2 / (MASS**2 * HB * CENTRES * kt**2) * CM
assert abs(strong / strong_formula - 1) < 5e-3
assert abs(slopes(thin, d=0.0, kappa=tiny)[0] - 2) < 0.01

# Traps: the constant-mobility case and the density restoring equality.
trap_example = 1e13 * CM
constant_trap = field_effect(N0, lambda n: 1.0, traps=trap_example)
screened_trap = field_effect(N0, drift, traps=trap_example) / mu
assert constant_trap < 1
assert abs(constant_trap / gate_share(N0, traps=trap_example) - 1) < 2e-3
trap_equal = statistics(N0)[2] * sum(slopes(N0)) - C_OX - C_DEP
assert abs(field_effect(N0, drift, traps=trap_equal) / mu - 1) < 3e-3


def angular_mobility(n, mx, my):
    """Direct solution of the angular Boltzmann equation on an ellipse."""
    m = np.sqrt(mx * my)
    pot = centre_potential(screening(n, m=m))
    eps, weight = energy_weights(statistics(n, m=m)[1], 40, 5.5)
    count = 128
    phi = 2 * np.pi * (np.arange(count) + 0.5) / count
    total = 0.0
    for energy, w in zip(eps * kt, weight):
        kappa = np.sqrt(2 * energy / H0)
        kx = np.sqrt(mx) * kappa * np.cos(phi)
        ky = np.sqrt(my) * kappa * np.sin(phi)
        q = np.hypot(kx[:, None] - kx, ky[:, None] - ky)
        gain = CENTRES * m / (2 * np.pi * H0 * HB) * pot(q)**2
        gain *= 2 * np.pi / count
        matrix = np.diag(gain.sum(axis=1)) - gain + gain.mean()
        v = H0 / HB * np.column_stack((kx / mx, ky / my))
        g = np.linalg.solve(matrix, v)
        total += w * np.mean(np.sum(v * g, axis=1)) / (2 * energy)
    return total * CM


assert abs(angular_mobility(N0, MASS, MASS) / mu - 1) < 5e-3
slope_aniso = numerical_slope(lambda n: angular_mobility(n, MX, MY), N0)
mu_aniso = angular_mobility(N0, MX, MY)


def phase_shift_mobility(n, strength):
    """Partial-wave scattering from strength times the screened potential."""
    qs = screening(n)
    eps, weight = energy_weights(statistics(n)[1], 32, 4.5)
    k = np.sqrt(2 * MASS * eps * kt / H0)[:, None]
    order = np.arange(37)[None, :]
    h = 0.002
    r = 0.02 * np.exp(h * np.arange(3801))
    s, ws = np.polynomial.laguerre.laggauss(60)
    depth = SETBACK + s / qs
    shape = (depth / (r[:, None]**2 + depth**2)**1.5) @ ws
    u = 2 * MASS / H0 * strength * E2 / K_AV / qs * shape

    def coefficient(i):
        return order**2 + r[i]**2 * (u[i] - k**2)

    def start(i):
        series = 1 - (k**2 - u[0]) * r[i]**2 / (4 * (order + 1))
        return (r[i] / r[0])**order * series

    old = start(0) * (1 - h**2 * coefficient(0) / 12)
    wave = start(1)
    f = coefficient(1)
    now = wave * (1 - h**2 * f / 12)
    first = len(r) - 13
    for i in range(2, len(r)):
        old, now = now, 2 * now - old + h**2 * f * wave
        f = coefficient(i)
        wave = now / (1 - h**2 * f / 12)
        if i == first:
            saved = wave.copy()
    a, b = k * r[first], k * r[-1]
    top = saved * special.jv(order, b) - wave * special.jv(order, a)
    bottom = saved * special.yv(order, b) - wave * special.yv(order, a)
    delta = np.arctan(top / bottom)
    section = 4 / k[:, 0] * np.sum(np.sin(np.diff(delta, axis=1))**2, axis=1)
    rate = CENTRES * H0 / (MASS * HB) * k[:, 0] * section
    return (weight @ (1 / rate)) * H0 / (MASS * HB**2) * CM


weak = 0.03
weak_inverse = np.mean([1 / phase_shift_mobility(N0, s) for s in (weak, -weak)])
weak_ratio = 1 / (weak_inverse / weak**2) / mu
assert abs(weak_ratio - 1) < 0.03
wave_results = []
for sign in (1, -1):
    low, high = [phase_shift_mobility(N0 * c, sign) for c in (1 / 1.1, 1.1)]
    wave_results.append((np.sqrt(low * high),
                         np.log(high / low) / (2 * np.log(1.1))))
assert wave_results[0][1] > 0


def form_factor(q, b):
    t = q / b
    ratio = K_OX / K_SEMI
    direct = (1 + 9 * t / 8 + 3 * t**2 / 8) / (1 + t)**3
    return (1 + ratio) / 2 * direct + (1 - ratio) / 2 / (1 + t)**6


def polarization_ratio(q, T=T0):
    y = q / (2 * np.sqrt(2 * MASS * KB * T / H0))
    return special.dawsn(y) / y


def refined_drift(n):
    """Finite thickness, density-dependent width, finite-q polarization."""
    b, qs = layer_b(n), screening(n)

    def potential(q):
        bottom = q + qs * form_factor(q, b) * polarization_ratio(q)
        return 2 * np.pi * E2 / K_AV / (1 + q / b)**3 / bottom
    return born_mobility(n, potential)


# Check the refined ingredients from their definitions.
z = np.linspace(0, 40, 4001)


def layer_energy(b):
    rho = b**3 * z**2 * np.exp(-b * z) / 2
    slope = np.sqrt(b**3 / 2) * (1 - b * z / 2) * np.exp(-b * z / 2)
    beyond = 1 - cumulative_trapezoid(rho, z, initial=0)
    field = N_DEP * trapezoid(z * rho, z) + N0 / 2 * trapezoid(beyond**2, z)
    return (H0 / (2 * MASS_Z) * trapezoid(slope**2, z)
            + 4 * np.pi * E2 / K_SEMI * field)


best = minimize_scalar(layer_energy, bounds=(0.5, 4), method="bounded")
assert abs(best.x / layer_b(N0) - 1) < 2e-3
zz = np.linspace(0, 25, 1201)
bb, qq = layer_b(N0), 0.6
prob = zz**2 * np.exp(-bb * zz)
prob /= prob.sum()
pair = prob @ np.exp(-qq * np.abs(zz[:, None] - zz)) @ prob
single = prob @ np.exp(-qq * zz)
image = (K_SEMI - K_OX) / (K_SEMI + K_OX)
assert abs(K_AV / K_SEMI * (pair + image * single**2)
           - form_factor(qq, bb)) < 1e-3
assert abs(single - (1 + qq / bb)**-3) < 1e-3
k_thermal = np.sqrt(2 * MASS * kt / H0)
p = 1.3
response = quad(lambda s: (np.exp(-(s - p / 2)**2) - np.exp(-(s + p / 2)**2))
                / (2 * s * p), 1e-9, 12)[0] * 2 / np.sqrt(np.pi)
assert abs(response - polarization_ratio(p * k_thermal)) < 1e-6

mu_ref = refined_drift(N0)
ratio_ref = field_effect(N0, refined_drift) / mu_ref
assert ratio_ref > 1

# Other scattering, with assumed mobilities and Matthiessen's rule.
MU_PHONON, MU_ROUGH = 400.0, 1500.0


def with_others(coulomb):
    def total(n):
        field = (N_DEP + n / 2) / (N_DEP + N0 / 2)
        return 1 / (1 / coulomb(n) + 1 / MU_PHONON + field**2 / MU_ROUGH)
    return total


total_ref = with_others(refined_drift)
ratio_total = field_effect(N0, total_ref) / total_ref(N0)
assert ratio_total > 1
crossing = brentq(lambda n: field_effect(n, total_ref) / total_ref(n) - 1,
                  N0, 20 * N0)
ratio_hot = field_effect(N0, lambda n: drift(n, 450.0), 450.0) / drift(N0, 450.0)

# Further size estimates.
force = 4 * np.pi * E2 / K_SEMI * (N_DEP + N0 / 2)
airy = -special.ai_zeros(2)[0]
spacing = (H0 / (2 * MASS_Z) * force**2)**(1 / 3) * (airy[1] - airy[0])
main_pot = centre_potential(screening(N0))
rms = np.sqrt(CENTRES * quad(lambda q: q * main_pot(q)**2 / (2 * np.pi),
                             0, 20, limit=200)[0])
tau_mean = mu / CM * MASS * HB**2 / H0
oxide_field = 4 * np.pi * E2 / K_OX * (N0 + N_DEP + CENTRES)
BARRIER, MASS_OX = 2.7, 0.42
tunnel = 4 / 3 * np.sqrt(2 * MASS_OX / H0) * BARRIER**1.5 / oxide_field

x0, eta0, cq0 = statistics(N0)
s_screen, s_stat = slopes(N0)
to_uf = sc.e * 1e18 * 1e6 / 1e4      # e/(V nm^2) to uF/cm^2
print(f"Inputs: T = {T0:.0f} K, mass = {MASS} m_e, valleys = {VALLEYS}")
print(f"Normal mass = {MASS_Z} m_e; in-plane masses = {MX}, {MY} m_e")
print(f"Permittivities: semiconductor {K_SEMI}, oxide {K_OX}, mean {K_AV:.1f}")
print(f"n = {N0/CM:.2e} cm^-2; fixed centres = {CENTRES/CM:.2e} cm^-2")
print(f"Oxide = {T_OX:.0f} nm; doping = {DOPING*1e21:.1e} cm^-3")
print(f"Band bending = {BENDING:.1f} V; depletion = {N_DEP/CM:.3e} cm^-2")
print(f"Setback d = {SETBACK:.3f} nm; thermal k = {k_thermal:.3f} nm^-1")
print(f"Degeneracy x = {x0:.4f}; reduced chemical potential = {eta0:.3f}")
print(f"Screening wave number = {screening(N0):.4f} nm^-1")
print(f"Cq = {cq0*to_uf:.3f}, Cox = {C_OX*to_uf:.4f}, "
      f"Cdep = {C_DEP*to_uf:.4f} uF/cm^2")
print(f"Gate share lambda = {gate_share(N0):.4f}")
print(f"S_screen = {s_screen:.4f}; S_stat = {s_stat:.4f}")
print(f"Drift mobility = {mu:.1f} cm2/Vs = {mu*1e-4:.5f} m2/Vs")
print(f"Field-effect mobility = {mu_fe:.1f} cm2/Vs = {mu_fe*1e-4:.5f} m2/Vs")
print(f"Ratio: device {mu_fe/mu:.4f}, "
      f"formula {gate_share(N0)*(1+s_screen+s_stat):.4f}")
print(f"Ratio with screening frozen = {ratio_frozen:.4f}")
print("Table: n (cm^-2), q_s (nm^-1), mu, mu_FE (cm2/Vs), ratio")
for c in (0.25, 0.5, 1, 2, 4):
    a, b = drift(c * N0), field_effect(c * N0, drift)
    print(f"  {c*N0/CM:.2e} {screening(c*N0):.3f} {a:.1f} {b:.1f} {b/a:.3f}")
print(f"Traps {trap_example/CM:.1e} /(eV cm^2), rigid subband: constant-mobility ratio "
      f"{constant_trap:.4f}")
print(f"Same traps, rigid subband: screened-mobility ratio = {screened_trap:.4f}")
print(f"Trap density restoring equality (rigid subband) = {trap_equal/CM:.3e} /(eV cm^2)")
print(f"Limit d=0, unscreened: mu = {bare:.2f}, formula {bare_formula:.2f} cm2/Vs")
print(f"Limit d=0, strong screening: S_screen = "
      f"{slopes(thin, d=0.0, kappa=tiny)[0]:.4f}")
print(f"Weak partial-wave/Born mobility = {weak_ratio:.4f}")
for name, (value, slope) in zip(("repulsive", "attractive"), wave_results):
    print(f"Partial waves, {name}: mu = {value:.1f} cm2/Vs, S = {slope:.3f}, "
          f"ratio = {gate_share(N0)*(1+slope):.3f}")
print(f"Anisotropic mass: mu = {mu_aniso:.1f} cm2/Vs, S = {slope_aniso:.3f}")
print(f"Refined layer and screening: mu = {mu_ref:.1f} cm2/Vs, "
      f"ratio = {ratio_ref:.3f}")
print(f"Assumed phonon, roughness mobilities = {MU_PHONON:.0f}, "
      f"{MU_ROUGH:.0f} cm2/Vs")
print(f"Refined plus these: mu = {total_ref(N0):.1f} cm2/Vs, "
      f"ratio = {ratio_total:.3f}")
print(f"Usual inequality returns (rigid subband, fixed phonon mobility) above n = {crossing/CM:.3e} cm^-2")
print(f"At 450 K (fixed centres only): mu = {drift(N0, 450.0):.1f} cm2/Vs, "
      f"ratio = {ratio_hot:.3f}")
print(f"Triangular-well subband spacing = {spacing*1e3:.1f} meV; upper/lower occupation = "
      f"{np.exp(-spacing/kt):.4f} (300 K), {np.exp(-spacing/(KB*450)):.4f} (450 K)")
print(f"RMS centre potential (mean-field screening) = {rms*1e3:.1f} meV; kT = {kt*1e3:.2f} meV")
print(f"Thermal k times mean free path = {2*kt*tau_mean/HB:.2f}")
print(f"Oxide field (negative centres) = {oxide_field*10:.2f} MV/cm")
print(f"Tunnel barrier = {BARRIER} eV, oxide mass = {MASS_OX} m_e, "
      f"WKB exponent = {tunnel:.1f}")
print("PASS")
```

It prints:

```
Inputs: T = 300 K, mass = 0.42 m_e, valleys = 3
Normal mass = 0.33 m_e; in-plane masses = 0.58, 0.31 m_e
Permittivities: semiconductor 9.7, oxide 3.9, mean 6.8
n = 1.00e+12 cm^-2; fixed centres = 2.00e+12 cm^-2
Oxide = 50 nm; doping = 1.0e+17 cm^-3
Band bending = 3.0 V; depletion = 1.793e+12 cm^-2
Setback d = 2.353 nm; thermal k = 0.534 nm^-1
Degeneracy x = 0.0735; reduced chemical potential = -2.574
Screening wave number = 0.4962 nm^-1
Cq = 5.975, Cox = 0.0691, Cdep = 0.0479 uF/cm^2
Gate share lambda = 0.9808
S_screen = 1.0700; S_stat = 0.0244
Drift mobility = 2212.2 cm2/Vs = 0.22122 m2/Vs
Field-effect mobility = 4544.1 cm2/Vs = 0.45441 m2/Vs
Ratio: device 2.0541, formula 2.0541
Ratio with screening frozen = 1.0047
Table: n (cm^-2), q_s (nm^-1), mu, mu_FE (cm2/Vs), ratio
  2.50e+11 0.127 662.9 1017.5 1.535
  5.00e+11 0.253 1120.7 2015.2 1.798
  1.00e+12 0.496 2212.2 4544.1 2.054
  2.00e+12 0.957 5079.9 11548.1 2.273
  4.00e+12 1.784 13121.1 31651.2 2.412
Traps 1.0e+13 /(eV cm^2), rigid subband: constant-mobility ratio 0.7766
Same traps, rigid subband: screened-mobility ratio = 1.6264
Trap density restoring equality (rigid subband) = 4.008e+13 /(eV cm^2)
Limit d=0, unscreened: mu = 16.10, formula 16.10 cm2/Vs
Limit d=0, strong screening: S_screen = 1.9986
Weak partial-wave/Born mobility = 0.9998
Partial waves, repulsive: mu = 1768.3 cm2/Vs, S = 1.195, ratio = 2.152
Partial waves, attractive: mu = 2747.3 cm2/Vs, S = 1.008, ratio = 1.970
Anisotropic mass: mu = 2328.0 cm2/Vs, S = 1.091
Refined layer and screening: mu = 638.5 cm2/Vs, ratio = 1.404
Assumed phonon, roughness mobilities = 400, 1500 cm2/Vs
Refined plus these: mu = 211.3 cm2/Vs, ratio = 1.061
Usual inequality returns (rigid subband, fixed phonon mobility) above n = 1.536e+12 cm^-2
At 450 K (fixed centres only): mu = 2726.0 cm2/Vs, ratio = 1.911
Triangular-well subband spacing = 104.2 meV; upper/lower occupation = 0.0177 (300 K), 0.0680 (450 K)
RMS centre potential (mean-field screening) = 19.6 meV; kT = 25.85 meV
Thermal k times mean free path = 41.50
Oxide field (negative centres) = 2.22 MV/cm
Tunnel barrier = 2.7 eV, oxide mass = 0.42 m_e, WKB exponent = 88.3
PASS
```
